# Why Channel-Centre Impurities Can Exceed the Random Ion-Beam Yield: verification in Python

```python
"""
Result under test: for a parallel beam along atomic rows, in statistical
equilibrium at conserved transverse energy, the flux relative to random
incidence is F = ln(A0/A(U(r))).
A0: area per row; A(u): area per row with potential below u.
With beam divergence included, a vibrating impurity at the channel centre
then yields, for small blur,
  Y = gamma + ln(A0 / (2 pi sigma^2 + 2 pi E s^2 / kappa)),
sigma: rms vibration per axis; s: rms beam divergence per axis;
E: ion energy; kappa: U = kappa r^2 near the centre; gamma: Euler's constant.
Units inside the program: nm, eV, rad.
"""
import numpy as np
from scipy import constants as const
from scipy.special import k0

rng = np.random.default_rng(12345)

# ---------- parameters (round values, roughly He in a tungsten film) ----------
Z_ion, Z_host = 2, 74
E = 2.0e6               # ion energy, eV
d = 0.32                # atom spacing along a <100> row, nm
host_vib = 0.005        # rms host vibration per axis, nm
sigma = 0.010           # rms impurity vibration per axis, nm
s = 0.5e-3              # rms beam divergence per axis, rad
valence = 6             # electrons per atom in the electron-gas estimate

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9            # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9
M = const.physical_constants["alpha particle mass"][0]
screen = 0.8853 * bohr / Z_host ** (1 / 3)
L = d / np.sqrt(2)      # bcc <100> rows form a square net of this side
A0 = L * L

# ---------- thermally averaged Moliere row potential, periodic ----------
N = 1024
h = L / N
strength = 2 * Z_ion * Z_host * e2 / d
alphas = np.array([0.10, 0.55, 0.35])
decays = np.array([6.0, 1.2, 0.3]) / screen
G = 2 * np.pi * np.fft.fftfreq(N, d=h)
Gx, Gy = np.meshgrid(G, G, indexing="ij")
G2 = Gx ** 2 + Gy ** 2
U_G = sum(a * 2 * np.pi / (G2 + k * k) for a, k in zip(alphas, decays))
U_G = U_G * strength / A0 * np.exp(-G2 * host_vib ** 2 / 2)


def to_grid(coefficients):
    return np.fft.ifft2(coefficients).real * N * N


U_raw = to_grid(U_G)
force = to_grid(-1j * Gx * U_G) + 1j * to_grid(-1j * Gy * U_G)
c = N // 2
kappa = to_grid(-G2 * U_G)[c, c] / 4

# Independent check: direct sum over rows at the channel centre.
# Gaussian averaging multiplies K0(k r) by exp(k^2 vib^2 / 2) far from a row.
half = np.arange(-6, 6) + 0.5
dist = L * np.hypot(*np.meshgrid(half, half))
direct = sum(strength * a * np.exp((k * host_vib) ** 2 / 2) * k0(k * dist).sum()
             for a, k in zip(alphas, decays))
assert abs(U_raw[c, c] / direct - 1) < 1e-3
assert U_raw[c, c] <= U_raw.min() + 1e-9

U = U_raw - U_raw[c, c]
order = np.argsort(U, axis=None)
U_sorted = U.ravel()[order]
area_fraction = np.empty(N * N)
area_fraction[order] = (np.arange(N * N) + 0.5) / (N * N)
saddle = U[c, 0]
saddle_fraction = np.searchsorted(U_sorted, saddle) / N ** 2

# Area below a small energy, counted on the grid, against pi u / kappa.
small_u = 0.2
counted = np.searchsorted(U_sorted, small_u) * h * h
assert abs(counted / (np.pi * small_u / kappa) - 1) < 0.02

# ---------- phase-space lemma: an energy shell is uniform in position ----------
n_try = 3_000_000
shell_E, shell_w, p_max = 12.0, 0.2, 3.6       # p in sqrt(eV), energy = p^2
u_try = U.ravel()[rng.integers(0, N * N, n_try)]
p2 = rng.uniform(-p_max, p_max, n_try) ** 2 + rng.uniform(-p_max, p_max, n_try) ** 2
u_shell = u_try[np.abs(u_try + p2 - shell_E) < shell_w]
n_allowed = np.searchsorted(U_sorted, shell_E)
shell_inner = np.mean(u_shell < U_sorted[n_allowed // 2])
assert abs(shell_inner - 0.5) < 0.015


# ---------- equilibrium yields from the full anharmonic potential ----------
def site_weight(width, on_row=False):
    x = (np.arange(N) - c) * h
    g = np.exp(-x ** 2 / (2 * width ** 2))
    w = np.outer(g, g)
    w /= w.mean()
    return np.roll(w, (c, c), axis=(0, 1)) if on_row else w


def cumulative(weight):
    return np.cumsum(weight.ravel()[order])


def equilibrium(energies, cum):
    """Mean impurity weight over each ion's allowed area, averaged over ions."""
    n = np.maximum(np.searchsorted(U_sorted, energies, side="right"), 1)
    return np.mean(cum[n - 1] / n)


entry = U_sorted[16::32]


def beam_yield(cum, spread):
    quantiles = (np.arange(80) + 0.5) / 80
    extra = -2 * E * spread ** 2 * np.log(1 - quantiles)
    return np.mean([equilibrium(entry + x, cum) for x in extra])


def closed_yield(width, spread):
    blur = 2 * np.pi * width ** 2 + 2 * np.pi * E * spread ** 2 / kappa
    return np.euler_gamma + np.log(A0 / blur)


w_centre = site_weight(sigma)
cum_centre = cumulative(w_centre)
cum_row = cumulative(site_weight(sigma, on_row=True))
Y_closed = closed_yield(sigma, s)
Y_full = beam_yield(cum_centre, s)
shrink = np.sqrt(0.1)
Y_closed_small = closed_yield(sigma * shrink, s * shrink)
Y_full_small = beam_yield(cumulative(site_weight(sigma * shrink)), s * shrink)
# The closed form is the small-blur limit: its error must shrink with the blur.
assert abs(Y_full - Y_closed) < 0.25
assert abs(Y_full_small - Y_closed_small) < 0.06

row_parallel = equilibrium(entry, cum_row)
row_formula = 2 * np.pi * sigma ** 2 / A0
assert abs(row_parallel / row_formula - 1) < 0.03
row_beam = beam_yield(cum_row, s)
octahedral = (2 * Y_full + row_beam) / 3

tilts = np.array([1e-3, 2e-3, 5e-3, 10e-3])
tilt_yields = [equilibrium(entry + E * t * t, cum_centre) for t in tilts]
assert np.all(np.diff(tilt_yields) < 0) and tilt_yields[-1] > 1

# ---------- trajectories ----------
dz = 0.2                                        # depth step, nm
kick = (force * dz * dz / (2 * E * h)).ravel()  # change of step, in grid cells
U_flat = U.ravel()
side = 64
n_ions = side * side
table_size = 1 << 20
normal_table = rng.normal(size=table_size) + 1j * rng.normal(size=table_size)
turn_table = np.exp(1j * 0.05 * rng.normal(size=table_size))


def cell(q):
    shift = 0.5 + 4096 * N                      # keeps the indices positive
    i = (q.real + shift).astype(np.int64) & (N - 1)
    j = (q.imag + shift).astype(np.int64) & (N - 1)
    return i * N + j


def follow(depth, burn, observables, spread=0.0, heating=0.0, turning=False):
    """Ions enter uniformly; returns observables after burn, the history of
    the first one, and initial, sampled and final transverse energies."""
    i, j = np.meshgrid(np.arange(side), np.arange(side), indexing="ij")
    q = ((i + rng.random(i.shape)) + 1j * (j + rng.random(i.shape))).ravel()
    q = q * (N / side)
    w = spread * (rng.normal(size=n_ions) + 1j * rng.normal(size=n_ions)) * dz / h
    noise = np.sqrt(heating * dz / (2 * E)) * dz / h

    def energy():
        return U_flat[cell(q)] + E * np.abs(w * h / dz) ** 2

    start, samples, history = energy(), [], []
    steps = int(round(depth / dz))
    offsets = rng.integers(0, table_size - n_ions, steps)
    for step in range(1, steps + 1):
        q += 0.5 * w
        w += kick[cell(q)]
        q += 0.5 * w
        o = offsets[step - 1]
        if turning:                             # new direction, same energy
            w *= turn_table[o:o + n_ions]
        if heating:
            w += noise * normal_table[o:o + n_ions]
        if step % 10 == 0:
            here = cell(q)
            history.append([f[here].mean() for f in observables])
        if step % 250 == 0 and step * dz > burn:
            samples.append(energy())
    history = np.array(history)
    z = 10 * dz * np.arange(1, len(history) + 1)
    return history[z > burn].mean(axis=0), z, history[:, 0], start, samples, energy()


# Log law: parallel beam, directions randomised at fixed transverse energy.
bands = [(0.0, 0.05), (0.34, 0.40), (0.5, 1.0)]
band_obs = [((area_fraction >= lo) & (area_fraction < hi)) / (hi - lo)
            for lo, hi in bands]
centre_obs = w_centre.ravel()
mixed, _, _, e_start, _, e_end = follow(
    3000, 1000, [centre_obs] + band_obs, turning=True)


def log_integral(x):
    return x * (1 - np.log(x)) if x > 0 else 0.0


band_theory = [(log_integral(hi) - log_integral(lo)) / (hi - lo) for lo, hi in bands]
energy_drift = np.median(np.abs(e_end - e_start))
assert energy_drift < 0.3
assert abs(mixed[1] / band_theory[0] - 1) < 0.06
assert abs(mixed[2] - band_theory[1]) < 0.08
assert abs(mixed[3] - band_theory[2]) < 0.03
Y_parallel = closed_yield(sigma, 0.0)
assert abs(mixed[0] / Y_parallel - 1) < 0.10

# Electron-gas estimate of transverse heating and of slowing down.
density = valence * 2 / d ** 3                  # electrons per nm^3
plasmon = const.hbar * np.sqrt(density * 1e27 * const.e ** 2
                               / (const.epsilon_0 * const.m_e)) / const.e
mv2 = 2 * E * const.m_e / M
log_term = np.log(2 * mv2 / plasmon)
stopping = 4 * np.pi * Z_ion ** 2 * e2 ** 2 * density * log_term / mv2
heating = 0.5 * stopping * const.m_e / M        # close collisions carry half

# Real dynamics without artificial mixing, cold and heated.
cold, z, cold_history, _, _, _ = follow(1000, 500, [centre_obs], spread=s)
hot, _, hot_history, h_start, h_samples, h_end = follow(
    1000, 500, [centre_obs], spread=s, heating=heating)
hot_equilibrium = np.mean([equilibrium(x, cum_centre) for x in h_samples])
low = h_start < 10
gain = np.mean(h_end[low] - h_start[low])
assert abs(gain / (heating * 1000) - 1) < 0.15
assert 1 < hot[0] < cold[0]
first = z <= 100
focus = np.argmax(cold_history[first])

wavelength = 2 * np.pi * np.sqrt(E / kappa)
quantum = const.hbar * np.sqrt(2 * kappa * const.e * 1e18 / M) / const.e

# ---------- output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Ion energy", E / 1e6, "MeV")
show("Atom spacing along row", d, "nm")
show("Side of square net of rows", L, "nm")
show("Area per row A0", A0, "nm^2")
show("Screening length", screen, "nm")
show("Host vibration per axis", host_vib, "nm")
show("Impurity vibration per axis", sigma, "nm")
show("Beam divergence per axis", s * 1e3, "mrad")
show("Curvature kappa", kappa, "eV/nm^2")
show("Saddle between channels above centre", saddle, "eV")
show("Area fraction below saddle", saddle_fraction)
show("Shell test, share in inner half of area", shell_inner)
show("Mean divergence energy 2 E s^2", 2 * E * s * s, "eV")
show("Vibration blur area", 2 * np.pi * sigma ** 2, "nm^2")
show("Divergence blur area", 2 * np.pi * E * s * s / kappa, "nm^2")
show("Centre yield, closed formula", Y_closed)
show("Centre yield, full potential", Y_full)
show("Blur areas / 10: closed formula", Y_closed_small)
show("Blur areas / 10: full potential", Y_full_small)
show("Row-site yield, parallel, formula", row_formula)
show("Row-site yield, parallel, full potential", row_parallel)
show("Row-site yield with divergence", row_beam)
show("Random octahedral population yield", octahedral)
for t, y in zip(tilts, tilt_yields):
    show(f"Equilibrium centre yield, tilt {t * 1e3:.0f} mrad, no divergence", y)
for (lo, hi), theory, found in zip(bands, band_theory, mixed[1:]):
    print(f"Flux, area fraction {lo:.2f}-{hi:.2f}: "
          f"log law {theory:.3f}, trajectories {found:.3f}")
show("Parallel centre yield, closed formula", Y_parallel)
show("Parallel centre yield, mixed trajectories", mixed[0])
show("Median energy drift in mixed run", energy_drift, "eV", 2)
show("Transverse oscillation wavelength", wavelength, "nm")
show("First focus: depth", z[first][focus], "nm", 3)
show("First focus: centre yield", cold_history[first][focus], "", 3)
show("500-1000 nm, no heating, no added mixing", cold[0], "", 3)
show("500-1000 nm, with electronic heating", hot[0], "", 3)
show("Equilibrium yield for heated energies", hot_equilibrium, "", 3)
show("Valence electron density", density, "nm^-3", 3)
show("Plasmon energy", plasmon, "eV", 3)
show("Electronic heating rate", heating, "eV/nm", 3)
show("Heating over 1000 nm, estimate", heating * 1000, "eV", 3)
show("Heating over 1000 nm, trajectories", gain, "eV", 3)
show("Electron-gas stopping", stopping, "eV/nm", 3)
show("Energy lost over 1000 nm / beam energy", stopping * 1000 / E, "", 2)
show("Transverse quantum hbar omega", quantum, "eV", 3)
print("ALL CHECKS PASSED")
```

Running it gives:

```
Ion energy: 2 MeV
Atom spacing along row: 0.32 nm
Side of square net of rows: 0.2263 nm
Area per row A0: 0.0512 nm^2
Screening length: 0.01116 nm
Host vibration per axis: 0.005 nm
Impurity vibration per axis: 0.01 nm
Beam divergence per axis: 0.5 mrad
Curvature kappa: 2730 eV/nm^2
Saddle between channels above centre: 17.09 eV
Area fraction below saddle: 0.3676
Shell test, share in inner half of area: 0.4969
Mean divergence energy 2 E s^2: 1 eV
Vibration blur area: 0.0006283 nm^2
Divergence blur area: 0.001151 nm^2
Centre yield, closed formula: 3.937
Centre yield, full potential: 4.008
Blur areas / 10: closed formula: 6.239
Blur areas / 10: full potential: 6.254
Row-site yield, parallel, formula: 0.01227
Row-site yield, parallel, full potential: 0.01243
Row-site yield with divergence: 0.01247
Random octahedral population yield: 2.676
Equilibrium centre yield, tilt 1 mrad, no divergence: 3.231
Equilibrium centre yield, tilt 2 mrad, no divergence: 2.066
Equilibrium centre yield, tilt 5 mrad, no divergence: 1.265
Equilibrium centre yield, tilt 10 mrad, no divergence: 1.069
Flux, area fraction 0.00-0.05: log law 3.996, trajectories 3.998
Flux, area fraction 0.34-0.40: log law 0.995, trajectories 0.993
Flux, area fraction 0.50-1.00: log law 0.307, trajectories 0.308
Parallel centre yield, closed formula: 4.978
Parallel centre yield, mixed trajectories: 4.956
Median energy drift in mixed run: 0.053 eV
Transverse oscillation wavelength: 170.1 nm
First focus: depth: 38 nm
First focus: centre yield: 7.55
500-1000 nm, no heating, no added mixing: 4.16
500-1000 nm, with electronic heating: 2.49
Equilibrium yield for heated energies: 2.5
Valence electron density: 366 nm^-3
Plasmon energy: 22.5 eV
Electronic heating rate: 0.0185 eV/nm
Heating over 1000 nm, estimate: 18.5 eV
Heating over 1000 nm, trajectories: 17.7 eV
Electron-gas stopping: 271 eV/nm
Energy lost over 1000 nm / beam energy: 0.14
Transverse quantum hbar omega: 0.239 eV
ALL CHECKS PASSED
```
